# Maximum oscillation frequency of a transistor from its unilateral power gain: a numerical check

```python
"""
Maximum oscillation frequency of a field-effect transistor.

Result under test, for a common-source transistor with series gate resistance:
    U(f) = (fmax/f)^2
    fmax = fT / (2 sqrt(Rg (gds + 2 pi fT Cgd))),  fT = gm/(2 pi (Cgs+Cgd))
U: unilateral power gain; Rg: gate resistance; gm: transconductance;
gds: output conductance; Cgs, Cgd, Cds: gate-source, gate-drain and
drain-source capacitances. Calculations use SI units.
The circuit side is a nodal network, reduced numerically to two ports.
Its fmax is where the Hermitian part of Y ceases to have a negative eigenvalue.
"""
import numpy as np
from scipy.optimize import brentq

PI = np.pi


def make_device(finger_um, fingers=2):
    """Rough typical GaN transistor values, scaled from values per mm."""
    finger_mm = finger_um * 1e-3
    width = fingers * finger_mm
    return dict(gm=0.400 * width, gds=0.020 * width,
                Cgs=0.90e-12 * width, Cgd=0.12e-12 * width,
                Cds=0.25e-12 * width,
                Rg=200.0 * finger_mm / (3 * fingers))


def two_port(f, dev, sections=0):
    """Admittance matrix; sections > 0 gives a gate line fed at one end."""
    s = 2j * PI * f
    count = 2
    entries = []
    ground = -1

    def new_node():
        nonlocal count
        count += 1
        return count - 1

    def join(a, b, y):
        entries.extend([(a, a, y), (b, b, y), (a, b, -y), (b, a, -y)])

    source, drain = ground, 1
    z_source = dev.get("Rs", 0.0) + s * dev.get("Ls", 0.0)
    if abs(z_source) > 0:
        source = new_node()
        join(source, ground, 1 / z_source)
    if dev.get("Rd", 0.0) > 0:
        drain = new_node()
        join(drain, 1, 1 / dev["Rd"])
    join(drain, source, dev["gds"] + s * dev["Cds"])
    n = max(sections, 1)
    previous = 0
    for k in range(n):
        gate = new_node()
        if sections:
            step = 3 * dev["Rg"] / n
            resistance = step / 2 if k == 0 else step
        else:
            resistance = dev["Rg"]
        join(previous, gate, 1 / resistance)
        previous = gate
        control = source
        if dev.get("Ri", 0.0) > 0:
            control = new_node()
            join(control, source, 1 / (dev["Ri"] * n))
        join(gate, control, s * dev["Cgs"] / n)
        join(gate, drain, s * dev["Cgd"] / n)
        leak = dev.get("leak", 0.0) / n
        if leak > 0:
            join(gate, source, leak)
            join(gate, drain, leak)
        g = dev["gm"] * np.exp(-s * dev.get("tau", 0.0)) / n
        entries.extend([(drain, gate, g), (drain, control, -g),
                        (source, gate, -g), (source, control, g)])
    # The last row and column belong to ground and are removed.
    matrix = np.zeros((count + 1, count + 1), complex)
    for row, column, value in entries:
        matrix[row, column] += value
    matrix = matrix[:-1, :-1]
    return matrix[:2, :2] - matrix[:2, 2:] @ np.linalg.solve(
        matrix[2:, 2:], matrix[2:, :2])


def loss_determinant(Y):
    R = Y.real
    return R[0, 0] * R[1, 1] - R[0, 1] * R[1, 0]


def unilateral_gain(Y):
    return abs(Y[1, 0] - Y[0, 1])**2 / (4 * loss_determinant(Y))


def lowest_eigenvalue(f, dev, sections=0):
    Y = two_port(f, dev, sections)
    return np.linalg.eigvalsh((Y + Y.conj().T) / 2)[0]


def circuit_fmax(dev, sections=0):
    """First frequency, scanning upward, at which activity is lost."""
    grid = np.linspace(20e9, 600e9, 117)
    old = lowest_eigenvalue(grid[0], dev, sections)
    assert old < 0
    for left, right in zip(grid[:-1], grid[1:]):
        new = lowest_eigenvalue(right, dev, sections)
        if old < 0 <= new:
            return brentq(lowest_eigenvalue, left, right,
                          args=(dev, sections), xtol=1.0, rtol=1e-12)
        old = new
    raise RuntimeError("no loss of activity in the scanned range")


def cutoff(dev):
    return dev["gm"] / (2 * PI * (dev["Cgs"] + dev["Cgd"]))


def formula_fmax(dev):
    ft = cutoff(dev)
    return ft / (2 * np.sqrt(dev["Rg"] * (
        dev["gds"] + 2 * PI * ft * dev["Cgd"])))


def unilateralize(Y):
    """Series output reactance followed by a feedback susceptance."""
    y12, y22 = Y[0, 1], Y[1, 1]
    x = y12.real / (y12.real * y22.imag - y12.imag * y22.real)
    Z = np.linalg.inv(Y)
    Z[1, 1] += 1j * x
    result = np.linalg.inv(Z)
    b = result[0, 1].imag
    return result + 1j * b * np.array([[1, -1], [-1, 1]]), x, b


rng = np.random.default_rng(7)

# Passivity identity and invariance under lossless reciprocal embedding.
for trial in range(40):
    Y = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    Y += 3 * np.eye(2)
    H = (Y + Y.conj().T) / 2
    U = unilateral_gain(Y)
    assert np.isclose(np.linalg.det(H).real,
                      loss_determinant(Y) * (1 - U), rtol=1e-9, atol=1e-10)
    B = rng.normal(size=(4, 4))
    B = B + B.T
    embedded = 1j * B[:2, :2] + B[:2, 2:] @ np.linalg.solve(
        Y + 1j * B[2:, 2:], B[2:, :2])
    assert np.isclose(unilateral_gain(embedded), U, rtol=1e-6)

# Gain formula against the nodal circuit for widely different devices.
base = make_device(150)
for trial in range(40):
    dev = {key: value * 10**rng.uniform(-0.7, 0.7)
           for key, value in base.items()}
    for f in (5e9, 50e9, 300e9):
        assert np.isclose(unilateral_gain(two_port(f, dev)),
                          (formula_fmax(dev) / f)**2, rtol=1e-7)

ft, fmax = cutoff(base), formula_fmax(base)
numeric_fmax = circuit_fmax(base)
assert np.isclose(numeric_fmax, fmax, rtol=1e-7)

# Without gate resistance the intrinsic loss determinant vanishes.
tiny = two_port(50e9, dict(base, Rg=base["Rg"] * 1e-5))
ordinary = two_port(50e9, base)
assert abs(loss_determinant(tiny)) < 1e-4 * loss_determinant(ordinary)

# Output conductance with the gate terminal open.
feedback_g = base["gm"] * base["Cgd"] / (base["Cgs"] + base["Cgd"])
open_g = base["gds"] + feedback_g
measured_open_g = (1 / np.linalg.inv(ordinary)[1, 1]).real
assert np.isclose(measured_open_g, open_g, rtol=1e-9)

# Extrapolated cutoff and true unity-current-gain frequency.
def current_gain(f):
    Y = two_port(f, base)
    return abs(Y[1, 0] / Y[0, 0])


assert np.isclose(1e8 * current_gain(1e8), ft, rtol=1e-5)
unity = brentq(lambda f: current_gain(f) - 1, ft / 2, 2 * ft)
C = base["Cgs"] + base["Cgd"]
assert np.isclose(unity, base["gm"] / (
    2 * PI * np.sqrt(C**2 - base["Cgd"]**2)), rtol=1e-9)

# The two limiting cases, each found from the circuit.
no_feedback = ft / (2 * np.sqrt(base["Rg"] * base["gds"]))
no_output_g = np.sqrt(ft / (8 * PI * base["Rg"] * base["Cgd"]))
# Remove Cgd but retain the total gate capacitance.
dev = dict(base, Cgd=0.0, Cgs=C)
assert np.isclose(circuit_fmax(dev), no_feedback, rtol=1e-7)
assert np.isclose(circuit_fmax(dict(base, gds=0.0)), no_output_g, rtol=1e-7)
assert np.isclose(numeric_fmax**-2, no_feedback**-2 + no_output_g**-2)

# Lossless source inductance and output capacitance cannot move fmax.
lossless = dict(base, Ls=10e-12, Cds=3 * base["Cds"])
assert np.isclose(circuit_fmax(lossless), fmax, rtol=1e-6)

# Delay changes only the feedback part of the open-gate conductance.
tau = 0.5e-12
for f in (20e9, 80e9, 150e9):
    Y = two_port(f, dict(base, tau=tau))
    delayed_g = base["gds"] + feedback_g * np.cos(2 * PI * f * tau)
    expected = ft**2 / (4 * f**2 * base["Rg"] * delayed_g)
    assert np.isclose(unilateral_gain(Y), expected, rtol=1e-8)

# Effective resistance of a gate line fed from one end.
line_r = (1 / two_port(1e9, base, 40)[0, 0]).real
assert np.isclose(line_r, base["Rg"], rtol=1e-3)

# Matched gain after unilateralization, from an explicit circuit solution.
f_osc = 70e9
Y = two_port(f_osc, base)
U_osc = unilateral_gain(Y)
V, series_x, feedback_b = unilateralize(Y)
assert abs(V[0, 1]) < 1e-10 * abs(V[1, 0])
assert V[0, 0].real > 0 and V[1, 1].real > 0


def transducer_gain(source_y, load_y):
    voltage = np.linalg.solve(V + np.diag([source_y, load_y]), [1.0, 0.0])
    return 4 * source_y.real * load_y.real * abs(voltage[1])**2


ys, yl = V[0, 0].conjugate(), V[1, 1].conjugate()
matched_gain = transducer_gain(ys, yl)
assert np.isclose(matched_gain, U_osc, rtol=1e-8)
for factor in (0.8, 1.2):
    assert transducer_gain(ys.real * factor + 1j * ys.imag, yl) < matched_gain
    assert transducer_gain(ys, yl.real * factor + 1j * yl.imag) < matched_gain

# Explicit oscillator: lossless feedback plus a load conductance.
g1, g2 = V[0, 0].real, V[1, 1].real
r, q = V[1, 0].real, V[1, 0].imag
detuning = -g1 * r / q
coupling = -abs(V[1, 0])**2 / (2 * q)
load_g = g2 * (U_osc - 1)
output_b = (coupling * r - detuning * (g2 + load_g)) / g1
network = np.array([
    [1j * (detuning - V[0, 0].imag), 1j * coupling],
    [1j * coupling, load_g + 1j * (output_b - V[1, 1].imag)]])
singular = np.linalg.svd(V + network, compute_uv=False)
assert load_g > 0 and singular[-1] < 1e-9 * singular[0]

# Random feedback settings cannot sustain a larger load.
A = g1 * np.tan(rng.uniform(-PI / 2, PI / 2, 60000))
M = abs(V[1, 0]) * 10**rng.uniform(-2, 2, 60000)
M *= rng.choice([-1, 1], 60000)
loads = (1j * M * (V[1, 0] + 1j * M) / (g1 + 1j * A)).real - g2
assert loads.max() <= load_g + 1e-8 * (g2 + load_g)
assert loads.max() + g2 > 0.9 * (load_g + g2)

# Effects omitted from the simple network.
def parasitics(finger_um):
    width = 2 * finger_um * 1e-3
    return dict(Rs=0.30 / width, Rd=0.50 / width, Ri=0.30 / width,
                tau=tau, leak=5e-5 * width)


extra = parasitics(150)
single = {key: circuit_fmax(dict(base, **{key: value}))
          for key, value in extra.items()}
distributed = circuit_fmax(base, 40)
combined = circuit_fmax(dict(base, **extra), 40)
half = make_device(75)
half_formula = formula_fmax(half)
assert np.isclose(circuit_fmax(half), 2 * numeric_fmax, rtol=1e-7)
half_combined = circuit_fmax(dict(half, **parasitics(75)), 40)

# Rough self-heating and mean-field estimates.
power, thermal_r, ambient = 1.2, 70.0, 300.0
rise = power * thermal_r
metal_coefficient = 0.0037
hot = dict(base, gm=base["gm"] * ambient / (ambient + rise),
           Rg=base["Rg"] * (1 + metal_coefficient * rise))
hot_fmax = circuit_fmax(hot)
assert np.isclose(hot_fmax, formula_fmax(hot), rtol=1e-7)
bias, gap_um, critical = 28.0, 2.0, 3.0
mean_field = 2 * bias / (gap_um * 1e-4) / 1e6


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("GaN transistor, rough inputs: 2 fingers of 150 um")
show("gm", base["gm"] * 1e3, "mS")
show("gds", base["gds"] * 1e3, "mS")
show("Cgs", base["Cgs"] * 1e15, "fF")
show("Cgd", base["Cgd"] * 1e15, "fF")
show("Cds", base["Cds"] * 1e15, "fF")
show("Gate line, end to end, fingers in parallel", 3 * base["Rg"], "ohm")
show("Rg", base["Rg"], "ohm")
show("Rg from 40-section line at 1 GHz", line_r, "ohm", 5)
show("fT extrapolated", ft / 1e9, "GHz")
show("Frequency of unity current gain", unity / 1e9, "GHz")
show("Feedback conductance gm*Cgd/C", feedback_g * 1e3, "mS")
show("Open-gate output conductance", measured_open_g * 1e3, "mS")
show("fmax from formula", fmax / 1e9, "GHz", 6)
show("fmax from loss of activity", numeric_fmax / 1e9, "GHz", 6)
show("fmax limit without feedback, same C", no_feedback / 1e9, "GHz")
show("fmax limit without gds", no_output_g / 1e9, "GHz")
for f in (10e9, 30e9):
    gain = unilateral_gain(two_port(f, base))
    show(f"U at {f/1e9:.0f} GHz", 10 * np.log10(gain), "dB")
show("Oscillator frequency", f_osc / 1e9, "GHz")
show("U there", U_osc)
show("Matched unilateral gain there", matched_gain)
show("Unilateralizing series reactance", series_x, "ohm")
show("Unilateralizing feedback susceptance", feedback_b * 1e3, "mS")
show("Unilateral output conductance", g2 * 1e3, "mS")
show("Largest oscillator load conductance", load_g * 1e3, "mS")
names = dict(Rs="source resistance", Rd="drain resistance",
             Ri="charging resistance", tau="delay", leak="gate leakage")
scales = dict(Rs=(1, "ohm"), Rd=(1, "ohm"), Ri=(1, "ohm"),
              tau=(1e12, "ps"), leak=(1e6, "uS per junction"))
for key in extra:
    scale, unit = scales[key]
    show("Input " + names[key], extra[key] * scale, unit)
    show("fmax with " + names[key], single[key] / 1e9, "GHz")
show("fmax with distributed gate", distributed / 1e9, "GHz")
show("fmax with all six effects", combined / 1e9, "GHz")
show("Change from simple formula", 100 * (combined / fmax - 1), "%", 3)
show("75 um fingers: simple fmax", half_formula / 1e9, "GHz")
show("75 um fingers: all six effects", half_combined / 1e9, "GHz")
show("75 um fingers: change", 100 * (half_combined / half_formula - 1), "%", 3)
show("Dissipation input", power, "W")
show("Thermal resistance input", thermal_r, "K/W")
show("Metal resistance coefficient input", metal_coefficient, "1/K")
show("Channel temperature from 300 K ambient", ambient + rise, "K")
show("Hot gm, taken proportional to 1/T", hot["gm"] * 1e3, "mS")
show("Hot Rg", hot["Rg"], "ohm")
show("Hot fmax, simple network", hot_fmax / 1e9, "GHz")
show("Drain bias input", bias, "V")
show("Gate-drain gap input", gap_um, "um")
show("Mean field at twice bias", mean_field, "MV/cm")
show("Rough breakdown field input", critical, "MV/cm")
show("Breakdown field / mean field", critical / mean_field)
print("no test failed")
```

Output:

```
GaN transistor, rough inputs: 2 fingers of 150 um
gm: 120 mS
gds: 6 mS
Cgs: 270 fF
Cgd: 36 fF
Cds: 75 fF
Gate line, end to end, fingers in parallel: 15 ohm
Rg: 5 ohm
Rg from 40-section line at 1 GHz: 5.0015 ohm
fT extrapolated: 62.41 GHz
Frequency of unity current gain: 62.85 GHz
Feedback conductance gm*Cgd/C: 14.12 mS
Open-gate output conductance: 20.12 mS
fmax from formula: 98.3958 GHz
fmax from loss of activity: 98.3958 GHz
fmax limit without feedback, same C: 180.2 GHz
fmax limit without gds: 117.5 GHz
U at 10 GHz: 19.86 dB
U at 30 GHz: 10.32 dB
Oscillator frequency: 70 GHz
U there: 1.976
Matched unilateral gain there: 1.976
Unilateralizing series reactance: 26.29 ohm
Unilateralizing feedback susceptance: 24.77 mS
Unilateral output conductance: 40.05 mS
Largest oscillator load conductance: 39.08 mS
Input source resistance: 1 ohm
fmax with source resistance: 97.39 GHz
Input drain resistance: 1.667 ohm
fmax with drain resistance: 83.73 GHz
Input charging resistance: 1 ohm
fmax with charging resistance: 95.37 GHz
Input delay: 0.5 ps
fmax with delay: 100.1 GHz
Input gate leakage: 15 uS per junction
fmax with gate leakage: 98.34 GHz
fmax with distributed gate: 100.9 GHz
fmax with all six effects: 84.27 GHz
Change from simple formula: -14.4 %
75 um fingers: simple fmax: 196.8 GHz
75 um fingers: all six effects: 125.9 GHz
75 um fingers: change: -36 %
Dissipation input: 1.2 W
Thermal resistance input: 70 K/W
Metal resistance coefficient input: 0.0037 1/K
Channel temperature from 300 K ambient: 384 K
Hot gm, taken proportional to 1/T: 93.75 mS
Hot Rg: 6.554 ohm
Hot fmax, simple network: 72.98 GHz
Drain bias input: 28 V
Gate-drain gap input: 2 um
Mean field at twice bias: 0.28 MV/cm
Rough breakdown field input: 3 MV/cm
Breakdown field / mean field: 10.71
no test failed
```
